\section*{Transforming Bloch spinor coefficients under space-group operations and time reversal, part 3}

A symmetry operation carries an eigenstate $\psi$ at $\mathbf k$, with coefficients $c(\mathbf G)$ on plane waves $\mathbf K=\mathbf k+\mathbf G$, to one of equal energy at $\mathbf k'=sR\mathbf k+\mathbf G_0$. Hartree atomic units are used. The operation $g=\{R|\mathbf t\}$ takes $\mathbf r$ to $R\mathbf r+\mathbf t$, alone for $s=+1$ and followed by time reversal $\mathcal T=\Theta\mathcal K$ for $s=-1$, with $\mathcal K$ complex conjugation and $\Theta=-i\sigma_y$. The rotation $R_p=(\det R)R$, by $\theta$ about $\mathbf n$, has spin matrix $U=\cos\tfrac\theta2\,\mathbb 1-i\sin\tfrac\theta2\;\mathbf n\cdot\boldsymbol\sigma$. Without spin, $U$ and $\Theta$ become $1$. The result is
\begin{align}
s=+1:\quad c'(\mathbf G')&=e^{-i(\mathbf k'+\mathbf G')\cdot\mathbf t}\;U\;c\big(R^{-1}(\mathbf G'+\mathbf G_0)\big),\label{eq:res1}\\
s=-1:\quad c'(\mathbf G')&=e^{-i(\mathbf k'+\mathbf G')\cdot\mathbf t}\;U\,\Theta\;c^{*}\big(-R^{-1}(\mathbf G'+\mathbf G_0)\big).\label{eq:res2}
\end{align}
The first derivation moved $\psi$ by $P_g$; the second compared the matrices $H$ at $\mathbf k$ and $\mathbf k'$:
\begin{gather}
(P_g\psi)(\mathbf r)=U\,\psi\big(R^{-1}(\mathbf r-\mathbf t)\big),\label{eq:P}\\
H(\mathbf K_1,\mathbf K_2)=\tfrac12K_1^2\,\delta_{12}+V_{12}\big[1+i\lambda\,\boldsymbol\sigma\cdot\mathbf X_{12}\big],\qquad \mathbf X_{12}=\mathbf K_1\times\mathbf K_2.\label{eq:Hmat}
\end{gather}
Here $V_{12}$ is the Fourier component of the potential $V$ at $\mathbf K_1-\mathbf K_2$, and $\lambda$ is the spin-orbit coefficient (Pauli value $\alpha^2/4$). Gaussian wells are $-V_0e^{-r^2/2w^2}$, centred on atoms at $\mathbf x_a$. The basis is $\tfrac12|\mathbf k+\mathbf G|^2\le E_{\rm cut}$. An exchange field adds $h\sigma_z\delta_{12}$ and requires
\begin{equation}
s\,R_p\hat{\mathbf z}=\hat{\mathbf z}.
\label{eq:mag}
\end{equation}
With lattice vectors as columns of $A$ and $B=2\pi A^{-T}$, reduced quantities obey $\mathbf k=B\boldsymbol\kappa$, $\mathbf G=B\mathbf m$, $\mathbf G_0=B\mathbf m_0$, $\mathbf t=A\boldsymbol\tau$, $RA=AW$. The phase is $e^{-2\pi i(\boldsymbol\kappa'+\mathbf m')\cdot\boldsymbol\tau}$, and
\begin{equation}
\boldsymbol\kappa'=sW^{-T}\boldsymbol\kappa+\mathbf m_0,\qquad
\mathbf m'=sW^{-T}\mathbf m-\mathbf m_0,\qquad
\mathbf m=sW^{T}(\mathbf m'+\mathbf m_0).
\label{eq:red}
\end{equation}
Changing $\mathbf t$ by a lattice vector $\mathbf L$ gives a factor $e^{-i\mathbf k'\cdot\mathbf L}$; using $e^{-i\mathbf G'\cdot\mathbf t}$ as the phase gives $e^{i\mathbf k'\cdot\mathbf t}$. Spins and products obey
\begin{gather}
\langle\boldsymbol\sigma\rangle'=s\,R_p\,\langle\boldsymbol\sigma\rangle,\label{eq:spin}\\
P_{g_1}P_{g_2}\psi=\eta\,e^{-i\mathbf k''\cdot\mathbf L}\,P_{g_3}\psi,\label{eq:comp}
\end{gather}
where $g_1g_2=\{E|\mathbf L\}g_3$, $U_1U_2=\eta U_3$, $\eta=\pm1$, and $\mathbf k''$ labels the image. For the screw $\{C_3|\mathbf a_3/3\}$ at $\boldsymbol\kappa=(0,0,\kappa_3)$, $P\psi=\mu\psi$ with
\begin{equation}
\mu^3=-e^{-2\pi i\kappa_3}.
\label{eq:mu}
\end{equation}

\subsection{The basis set}

Both derivations need the basis at $\mathbf k'$ to be the image of the basis at $\mathbf k$. In the first this is an added remark about projectors; the second works with the finite matrices from the start. A $\mathbf k$-independent sphere $|\mathbf G|\le G_{\max}$ is mapped onto itself by $\mathbf G'=sR\mathbf G$, so the result survives for $\mathbf G_0=0$. For $\mathbf G_0\neq0$ the map $\mathbf G'=sR\mathbf G-\mathbf G_0$ sends it to a sphere centred at $-\mathbf G_0$: some targets have no source, the norm is not conserved, and the operation no longer relates the matrices at $\mathbf k$ and $\mathbf k'$, whose spectra in general differ. The discrepancy is a basis-set error and vanishes with it.

\subsection{Limiting cases}

For $R=\mathbb 1$, $\mathbf t=0$, $s=+1$ the result is the relabelling $c'(\mathbf G')=c(\mathbf G'+\mathbf G_0)$ of one and the same function. For $\mathbf t=0$ the phase is absent. Whether $\mathbf t$ vanishes depends on the origin: if the atoms are displaced by $\mathbf x_0$, the operation that maps $\mathbf x_a+\mathbf x_0$ to $R\mathbf x_a+\mathbf t+\mathbf x_0$ has translation $\mathbf t+(\mathbb 1-R)\mathbf x_0$, so the phase is needed for a pure rotation whose axis misses the origin, unless $(\mathbb 1-R)\mathbf x_0$ is a lattice vector, in which case it is only a global factor. If $2\mathbf t$ is a lattice vector, $e^{-i\mathbf G'\cdot\mathbf t}=\pm1$ equals its own inverse, and reversing the sign of the exponent changes only the global phase; a test of whether the image is an eigenvector then cannot detect a wrong sign, whereas the definition (\ref{eq:P}) and the composition law (\ref{eq:comp}), which fix the global phase, in general can. With a translation of one third of a lattice vector, as in the worked example, the eigenvector test detects it too.

\section{Worked example: a $3_1$ screw}

The numerical check, with its output, supplies all numbers below. It finds the symmetry operations by a search over integer matrices and atomic positions and builds $H$ from the atoms alone.

\subsection{Model}

The lattice is hexagonal, $\mathbf a_1=a(1,0,0)$, $\mathbf a_2=a(-\frac12,\frac{\sqrt3}2,0)$, $\mathbf a_3=(0,0,c)$, with $a=6$ bohr, $c=8$ bohr and $\Omega=249.415$ bohr$^3$. Three equal Gaussian wells with $V_0=1.5$ Ha and $w=1$ bohr sit at reduced positions $(u,0,\frac13)$, $(0,u,\frac23)$, $(-u,-u,0)$ with $u=0.25$; the space group is $P3_121$, which has six operations and no inversion. The other parameters are $\lambda=0.5$ bohr$^2$, far above the Pauli value so that spin effects are large, and $E_{\rm cut}=5$ Ha. These are round model values and describe no material; the cutoff is part of the model. Off-diagonal blocks of (\ref{eq:Hmat}) among the eight shortest wave vectors were tested against real-space quadrature of $V$ and $\nabla V$ and agree to $1.2\times10^{-16}$ Ha.

At $\boldsymbol\kappa=(0.4,0.25,0.2)$ the sphere holds 139 plane waves. The lowest level is $\varepsilon_1=-0.27050$ Ha $=-7.361$ eV and the next lies $0.00455$ Ha $=0.124$ eV higher, so the state is nondegenerate. With the phase chosen to make $c_\uparrow(\mathbf 0)$ real and positive, three of its coefficient pairs are
\begin{align}
\mathbf m=(0,0,0):&\quad c_\uparrow=0.50962,& c_\downarrow&=0.07759-0.02179i,\nonumber\\
\mathbf m=(-1,0,1):&\quad c_\uparrow=0.05863-0.01839i,& c_\downarrow&=-0.02393+0.01406i,\nonumber\\
\mathbf m=(0,-1,-1):&\quad c_\uparrow=0.17745-0.07651i,& c_\downarrow&=-0.00039-0.02842i.\nonumber
\end{align}

\subsection{The screw}

The rotation by $120^\circ$ about $z$ sends $\mathbf a_1\to\mathbf a_2$ and $\mathbf a_2\to-\mathbf a_1-\mathbf a_2$, which are the first two columns of $W$:
\begin{equation}
W=\begin{pmatrix}0&-1&0\\1&-1&0\\0&0&1\end{pmatrix},\qquad
W^{-T}=\begin{pmatrix}-1&-1&0\\1&0&0\\0&0&1\end{pmatrix},\qquad \boldsymbol\tau=(0,0,\tfrac13).
\end{equation}
It maps $(u,0,\frac13)$ to $(0,u,\frac23)$, this to $(-u,-u,1)$, which is the third atom in the next cell, and $(-u,-u,0)$ to $(u,0,\frac13)$. The spin matrix is $U=\mathrm{diag}(e^{-i60^\circ},e^{+i60^\circ})$ with entries $0.50000\mp0.86603i$.

The rotated point is $W^{-T}\boldsymbol\kappa=(-0.4-0.25,\ 0.4,\ 0.2)$. Its first component is below $-\frac12$, so $\mathbf m_0=(1,0,0)$ and $\boldsymbol\kappa'=(0.35,0.4,0.2)$. The phase angle is $-360^\circ(\kappa_3'+m_3')/3$.

For $\mathbf m=(0,0,0)$, Eq.~(\ref{eq:red}) gives $\mathbf m'=(-1,0,0)$: the large coefficient moves away from index zero, since $R\mathbf k=\mathbf k'-\mathbf G_0$. The phase is $e^{-i24^\circ}=0.91355-0.40674i$. Combined with $U$, the up component is multiplied by $e^{-i84^\circ}=0.10453-0.99452i$ and the down component by $e^{+i36^\circ}=0.80902+0.58779i$:
\begin{align}
c'_\uparrow&=0.50962\,(0.10453-0.99452i)=0.0533-0.5068i,\nonumber\\
c'_\downarrow&=(0.80902+0.58779i)(0.07759-0.02179i)\nonumber\\
&=(0.0628+0.0128)+(0.0456-0.0176)i=0.0756+0.0280i.\nonumber
\end{align}
For $\mathbf m=(-1,0,1)$, $W^{-T}\mathbf m=(1,-1,1)$ and $\mathbf m'=(0,-1,1)$. Going back, $W^{T}(\mathbf m'+\mathbf m_0)=W^{T}(1,-1,1)=(-1,0,1)$, whereas $W$ in place of $W^{T}$ would give $(1,2,1)$. The phase angle is $-360^\circ\times1.2/3=-144^\circ$, the phase $-0.80902-0.58779i$. The up component is multiplied by $e^{-i204^\circ}=-0.91355+0.40674i$:
\begin{equation*}
c'_\uparrow=(-0.91355+0.40674i)(0.05863-0.01839i)=-0.0461+0.0406i ,
\end{equation*}
printed as $-0.04608+0.04065i$, and the down component by $e^{-i84^\circ}$, giving $c'_\downarrow=0.0115+0.0253i$. For $\mathbf m=(0,-1,-1)$, $W^{-T}\mathbf m=(1,0,-1)$, $\mathbf m'=(0,0,-1)$, and the angle is $-360^\circ\times(-0.8)/3=+96^\circ$, the phase $-0.10453+0.99452i$. The up factor is $e^{+i36^\circ}$, so $c'_\uparrow=(0.80902+0.58779i)(0.17745-0.07651i)=0.1885+0.0424i$, and the program gives $c'_\downarrow=0.0119+0.0258i$.

A separate diagonalization at $\boldsymbol\kappa'$ returns the same lowest energy in all eight printed decimals. Its eigenvector has an overlap of modulus $1.0000000000$ with the image, and after removal of the relative phase no coefficient differs by more than $2\times10^{-14}$, on a vector of unit norm. The residual $\|(H(\mathbf k')-\varepsilon_1)c'\|$ is $5\times10^{-15}$ Ha. The spin at $\mathbf k$ is $(0.23908,-0.09810,0.94214)$, and (\ref{eq:spin}) with $\cos120^\circ=-0.5$, $\sin120^\circ=0.86603$ predicts
\begin{align}
\langle\sigma_x\rangle'&=-0.5(0.23908)-0.86603(-0.09810)=-0.0346,\nonumber\\
\langle\sigma_y\rangle'&=0.86603(0.23908)-0.5(-0.09810)=0.2561,\nonumber
\end{align}
with $\langle\sigma_z\rangle$ unchanged. The directly computed state has $(-0.03458,0.25610,0.94214)$.

\subsection{The screw followed by time reversal}

Now $-W^{-T}\boldsymbol\kappa$ has first component $0.4+0.25>\frac12$, so $\mathbf m_0=(-1,0,0)$ and $\boldsymbol\kappa'=(-0.35,-0.4,-0.2)$. For $\mathbf m=(0,0,0)$, $\mathbf m'=-\mathbf m_0=(1,0,0)$, and the phase is $e^{+i24^\circ}=0.91355+0.40674i$. The spinor $\Theta c^*$ is $(-0.07759-0.02179i,\ 0.50962)$. The up factor is $e^{i(24^\circ-60^\circ)}=0.80902-0.58779i$ and the down factor $e^{i84^\circ}=0.10453+0.99452i$:
\begin{align}
c'_\uparrow&=-(0.80902-0.58779i)(0.07759+0.02179i)=-0.0756+0.0280i,\nonumber\\
c'_\downarrow&=0.50962\,(0.10453+0.99452i)=0.0533+0.5068i.\nonumber
\end{align}
These are $-c_\downarrow'^{*}$ and $c_\uparrow'^{*}$ of the $s=+1$ image, as they must be, because this state is $\mathcal T$ applied to that one. The other two indices go to $(0,1,-1)$ and $(0,0,1)$, the negatives of the former $\mathbf m'$. The direct diagonalization agrees to $4\times10^{-14}$ in the coefficients and gives the reversed spin $(0.03458,-0.25610,-0.94214)$.

\subsection{Each ingredient is needed}

The residual of the normalized vector was computed with one ingredient altered; a source index outside the sphere contributes zero. For $s=+1$ it is $0.679$ Ha without the phase, $0.678$ Ha with the sign of its exponent reversed, $1.74$ Ha with $W$ for $W^{T}$, $2.98$ Ha with the sign of $\mathbf G_0$ reversed in the index map, and $0.172$ Ha both without $U$ and with $U^\dagger$ for $U$. For $s=-1$ it is $0.542$ Ha without conjugation, $0.201$ Ha without $\Theta$, and again $0.678$ and $2.98$ Ha for the two sign errors. The correct vector gives $5\times10^{-15}$ Ha.

Two coincidences follow from the formulas. The sign errors give equal residuals for both $s$ because each altered $s=-1$ vector is $\mathcal T$ applied to the corresponding altered $s=+1$ vector, and $\mathcal T$ carries the matrix at $\mathbf k'$ into that at $-\mathbf k'$ and preserves norms. For the spin matrix, the two altered vectors are $U^{-n}c'$ with $n=1,2$, and the residual is $\|(U^{n}HU^{-n}-H)c'\|$. Here $U$ is diagonal, so the spin-conserving blocks of $H$ cancel and the spin-flip blocks are multiplied by $e^{\mp2\pi in/3}-1$, of modulus $\sqrt3$ for both $n$. The near equality of $0.679$ and $0.678$ Ha is not exact: these vectors are the correct state displaced by $-\mathbf t$ and $-2\mathbf t$, and no symmetry used here relates the two residuals.

For this screw $R^{-1}\mathbf t=\mathbf t$, so a phase built from the unrotated wave vector would pass. A second model crystal, of space group $P6_3mc$ with $a=6$, $c=10$ bohr, two species of wells and all atoms displaced by $\mathbf x_0=(0.1,0.25,0.15)$, excludes this. Its threefold rotation has the same $W$, and $W\mathbf x_0=(-0.25,\,0.1-0.25,\,0.15)$ gives $\boldsymbol\tau=(\mathbb 1-W)\mathbf x_0=(0.35,0.40,0)$, perpendicular to the axis. The unrotated phase leaves a residual of $0.57$ Ha there.

\subsection{All operations, products and failures}

For all 12 pairs of operation and $s$ in $P3_121$ (8 with $\mathbf G_0\ne0$) and all 24 in $P6_3mc$ (16 with $\mathbf G_0\neq0$; 12 improper, from six improper operations; 172 plane waves), the lowest state was moved in real space by the definition (\ref{eq:P}), projected on plane waves by a discrete Fourier transform, and compared with (\ref{eq:res1}) and (\ref{eq:res2}). The largest deviation, in a coefficient or in the unit norm, is $9\times10^{-16}$. This tests the first derivation. The residuals and the differences between the complete spectra at $\mathbf k$ and $\mathbf k'$ reach at most $1\times10^{-14}$ Ha, which tests the second; the spinless residuals are at most $6\times10^{-15}$ Ha, and (\ref{eq:spin}) holds to $7\times10^{-13}$. For each improper case the test also requires that omitting $U$ fails and that the spin does not follow $sR$ in place of $sR_p$. The two gauge factors $e^{-i\mathbf k'\cdot\mathbf L}$ and $e^{i\mathbf k'\cdot\mathbf t}$ were tested on the screw for both $s$.

The composition law (\ref{eq:comp}) holds for all 36 products in $P3_121$, 13 of them with $\eta=-1$; that count belongs to the particular signs of $U$ in use. At $\boldsymbol\kappa=(0,0,0.2)$, Eq.~(\ref{eq:mu}) gives $\mu^3=-e^{-i72^\circ}=-0.30902+0.95106i$, whose cube roots have arguments $-24^\circ+60^\circ=36^\circ$, $-24^\circ+180^\circ=156^\circ$ and $-24^\circ-60^\circ=-84^\circ$. The six lowest bands show $-84^\circ,36^\circ,156^\circ,36^\circ,-84^\circ,156^\circ$. Each value occurs twice. This is the count expected if these bands derive from one $s$-like orbital per well: the screw permutes the three wells cyclically, which gives the three orbital arguments $-24^\circ$, $-24^\circ\pm120^\circ$, and adding $\mp60^\circ$ for spin yields each allowed value twice. The count does not establish that orbital character: the three shortest free plane waves on the axis, $m_3=0,-1,+1$, have orbital arguments $-360^\circ(0.2+m_3)/3=-24^\circ,\,+96^\circ,\,-144^\circ$, the same three values, and so give the same count.

At $\boldsymbol\kappa=(\frac12,0,\frac12)$ with $\mathbf m_0=(1,0,1)$, applying the time-reversal formula twice returns $-c$ for spinors, the overlap $|\langle c|\mathcal Tc\rangle|$ is zero, and the two lowest levels coincide to $2\times10^{-15}$ Ha. Without spin it returns $+c$; the lowest level is separated from the next by $0.026$ Ha and its overlap with its time-reversed image has modulus one.

With $h=0.05$ Ha, Eq.~(\ref{eq:mag}) keeps the three operations about $z$ with $s=+1$ and the three twofold rotations about in-plane axes, which reverse $\hat{\mathbf z}$, with $s=-1$. These six have residuals of at most $6\times10^{-15}$ Ha. For the other six $sR_p\hat{\mathbf z}=-\hat{\mathbf z}$, so the image is an eigenvector of the matrix with $-h$, and the residual is $\|2h\sigma_zc'\|=2h$ because $\sigma_z$ is unitary; the smallest of the six is printed as $0.1000$ Ha.

Finally, with the fixed sphere $\frac12|\mathbf G|^2\le E_{\rm cut}$ of 123 waves, the six lowest levels at $W^{-T}\boldsymbol\kappa$ agree with those at $\boldsymbol\kappa$ to $3\times10^{-15}$ Ha. After folding by $\mathbf m_0=(1,0,0)$, 37 of the 123 target indices have no source in the sphere, and the largest shift among these six levels is $1.75\times10^{-3}$ Ha relative to their values at $\boldsymbol\kappa$, although the two points are equivalent by symmetry.

\section*{Numbers as computed}
\begin{verbatim}
P3_121: a=6.0 c=8.0 bohr u=0.25 V0=1.5 Ha w=1.0 bohr vol=249.415 bohr^3
Ecut=5.0 Ha lambda=0.5 bohr^2 (alpha^2/4=1.3313e-05 bohr^2) kap=(0.40000, 0.25000, 0.20000)
P6_3mc: a=6 c=10 bohr u=0.375 wells (1.5 Ha,1 bohr),(1 Ha,1.2 bohr) origin shift (0.10000, 0.25000, 0.15000)
H elements vs quadrature: max error 1.2e-16 Ha
P3_121: 6 ops x2, 0 improper, 8 with G0!=0, 139 plane waves
  max err: FFT 9e-16, H 7e-15 Ha, overlap 7e-16, spin 4e-13, spinless H 6e-15 Ha
P6_3mc: 12 ops x2, 12 improper, 16 with G0!=0, 172 plane waves
  max err: FFT 4e-16, H 1e-14 Ha, overlap 9e-16, spin 7e-13, spinless H 5e-15 Ha
screw W = [[0, -1, 0], [1, -1, 0], [0, 0, 1]] tau = (0.00000, 0.00000, 0.33333)
W^-T = [[-1, -1, 0], [1, 0, 0], [0, 0, 1]]
U diagonal: +0.50000-0.86603i +0.50000+0.86603i off-diagonal max 0e+00
e1(k)=-0.27050062 Ha = -7.36070 eV; e2-e1=0.00455427 Ha = 0.12393 eV
<sigma>(k) = (0.23908, -0.09810, 0.94214)
  m=(0, 0, 0) c_up=+0.50962-0.00000i c_dn=+0.07759-0.02179i
  m=(-1, 0, 1) c_up=+0.05863-0.01839i c_dn=-0.02393+0.01406i
  m=(0, -1, -1) c_up=+0.17745-0.07651i c_dn=-0.00039-0.02842i
s=+1: m0=[1, 0, 0] kap'=(0.35000, 0.40000, 0.20000) e1(k') direct=-0.27050062 Ha
  m=(0, 0, 0)->m'=(-1, 0, 0) phase=+0.91355-0.40674i up=+0.05327-0.50682i dn=+0.07557+0.02798i
  m=(-1, 0, 1)->m'=(0, -1, 1) phase=-0.80902-0.58779i up=-0.04608+0.04065i dn=+0.01149+0.02527i
  m=(0, -1, -1)->m'=(0, 0, -1) phase=-0.10453+0.99452i up=+0.18853+0.04241i dn=+0.01191+0.02580i
  |overlap|=1.0000000000 coef dev=2e-14 residual=5e-15 Ha
  <sigma>(k') direct = (-0.03458, 0.25610, 0.94214)
  wrong variant 'no phase': residual 6.788e-01 Ha
  wrong variant 'phase sign': residual 6.783e-01 Ha
  wrong variant 'W for W^T': residual 1.737e+00 Ha
  wrong variant 'G0 sign': residual 2.977e+00 Ha
  wrong variant 'no U': residual 1.716e-01 Ha
  wrong variant 'U dagger': residual 1.716e-01 Ha
s=-1: m0=[-1, 0, 0] kap'=(-0.35000, -0.40000, -0.20000) e1(k') direct=-0.27050062 Ha
  m=(0, 0, 0)->m'=(1, 0, 0) phase=+0.91355+0.40674i up=-0.07557+0.02798i dn=+0.05327+0.50682i
  m=(-1, 0, 1)->m'=(0, 1, -1) phase=-0.80902+0.58779i up=-0.01149+0.02527i dn=-0.04608-0.04065i
  m=(0, -1, -1)->m'=(0, 0, 1) phase=-0.10453-0.99452i up=-0.01191+0.02580i dn=+0.18853-0.04241i
  |overlap|=1.0000000000 coef dev=4e-14 residual=5e-15 Ha
  <sigma>(k') direct = (0.03458, -0.25610, -0.94214)
  wrong variant 'no conj': residual 5.423e-01 Ha
  wrong variant 'no sigma_y': residual 2.011e-01 Ha
  wrong variant 'phase sign': residual 6.783e-01 Ha
  wrong variant 'G0 sign': residual 2.977e+00 Ha
P6_3mc C3 tau=(0.35000, 0.40000, 0.00000): unrotated-vector phase residual 5.725e-01 Ha
composition: 36 products hold, 13 with eta=-1
kap=(0,0,0.2) screw eigenvalue args (deg): -84.00 36.00 156.00 36.00 -84.00 156.00
  mu^3 = -0.30902+0.95106i  -exp(-2 pi i kap3) = -0.30902+0.95106i
kap=(.5,0,.5) m0=(1, 0, 1) spin=True: T^2=-1.000000 |<c|Tc>|=0.000000 e2-e1=1.72e-15 Ha
kap=(.5,0,.5) m0=(1, 0, 1) spin=False: T^2=+1.000000 |<c|Tc>|=1.000000 e2-e1=2.60e-02 Ha
h=0.05 Ha: 6 survive (max 6e-15 Ha), 6 fail (min 0.1000 Ha)
fixed G sphere (123 waves): band shift 3e-15 Ha (G0=0), 1.75e-03 Ha (G0!=0), 37 unmatched
\end{verbatim}
